# One-loop Pauli form factor at spacelike momentum transfer: a program that tests the result

```python
# Result under test: the one-loop Pauli form factor of a charged fermion is
#   F2 = (alpha / 2 pi) * theta / sinh(theta),  q^2 = -4 m^2 sinh^2(theta/2).
# p, p_out: on-shell incoming and outgoing momenta; q = p_out - p;
# tau = -q^2/m^2; metric (+,-,-,-); mass m = 1 inside the loop calculation.
# Vertex convention: gamma^mu F1 + i sigma^{mu nu} q_nu F2 / (2m).
# The loop is evaluated with explicit Dirac matrices and quadrature.
import numpy as np
import mpmath as mp
from scipy import constants, integrate

metric = np.array([1.0, -1.0, -1.0, -1.0])
pauli_matrices = [np.array([[0, 1], [1, 0]], complex),
                  np.array([[0, -1j], [1j, 0]], complex),
                  np.array([[1, 0], [0, -1]], complex)]
gamma = np.array([np.kron(pauli_matrices[2], np.eye(2))]
                 + [np.kron(1j * pauli_matrices[1], s) for s in pauli_matrices])
one = np.eye(4)


def dot(a, b):
    return np.sum(metric * a * b)


def slash(v):
    return np.einsum('m,mab->ab', metric * v, gamma)


def momenta(theta):
    c, s = np.cosh(theta / 2), np.sinh(theta / 2)
    return np.array([c, 0, 0, -s]), np.array([c, 0, 0, s])


def numerator(k, p, p_out):
    middle = (slash(p_out - k) + one) @ gamma @ (slash(p - k) + one)
    return sum(metric[n] * gamma[n] @ middle @ gamma[n] for n in range(4))


def averaged_numerator(shift, radius, p, p_out):
    # The eight axis directions average quadratic polynomials exactly in 4D.
    total = np.zeros((4, 4, 4), complex)
    for axis in range(4):
        for sign in (1, -1):
            loop = np.zeros(4, complex)
            loop[axis] = sign * radius * (1j if axis == 0 else 1)
            total += numerator(shift + loop, p, p_out) / 8
    return total


def on_shell(tensor, p, p_out):
    return (slash(p_out) + one) @ tensor @ (slash(p) + one)


def decompose(tensor, p, p_out):
    # Coefficients of gamma^mu, i sigma^{mu nu} q_nu/(2m), and q^mu.
    q = p_out - p
    qs = slash(q)
    structures = [gamma, -(gamma @ qs - qs @ gamma) / 4,
                  q[:, None, None] * one]
    columns = np.array([on_shell(b, p, p_out).ravel() for b in structures]).T
    target = on_shell(tensor, p, p_out).ravel()
    coefficients = np.linalg.lstsq(columns, target, rcond=None)[0]
    misfit = np.linalg.norm(columns @ coefficients - target)
    assert misfit < 1e-9 * np.linalg.norm(target)
    return coefficients


def unit_gauss(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return list(zip((x + 1) / 2, w / 2))


def loop_ratio(theta):
    # F2 in units of alpha/(2 pi). Euclidean radius^2 = delta*t/(1-t).
    # Divergent gamma^mu terms are cut off by the grid; they belong to F1.
    p, p_out = momenta(theta)
    total = np.zeros((4, 4, 4), complex)
    for s, ws in unit_gauss(4):
        for u, wu in unit_gauss(24):
            shift = s * (u * p_out + (1 - u) * p)
            delta = dot(shift, shift)
            for t, wt in unit_gauss(2):
                radius = np.sqrt(delta * t / (1 - t))
                weight = ws * wu * wt * s * t / delta
                total -= weight * averaged_numerator(shift, radius, p, p_out)
    coefficients = decompose(total, p, p_out)
    assert abs(coefficients[2]) < 1e-8
    assert abs(coefficients[1].imag) < 1e-8
    return coefficients[1].real


def rapidity(tau):
    return 2 * np.arcsinh(np.sqrt(tau) / 2)


def closed_ratio(tau):
    theta = rapidity(tau)
    return theta / np.sinh(theta) if theta > 0 else 1.0


def parameter_integral(tau):
    # Symmetric about u=1/2; breakpoints resolve the endpoint layer.
    tau = mp.mpf(tau)
    points = [mp.mpf(0)]
    edge = 1 / tau
    while edge < 0.5:
        points.append(edge)
        edge *= 10
    points.append(mp.mpf('0.5'))
    return 2 * mp.quad(lambda u: 1 / (1 + tau * u * (1 - u)), points)


# Kinematics, Gordon identity and gauge term at a generic momentum.
p, p_out = momenta(1.3)
q = p_out - p
assert abs(dot(q, q) + 4 * np.sinh(0.65)**2) < 1e-12
assert abs(dot(p, p_out) - np.cosh(1.3)) < 1e-12
gordon = decompose((p + p_out)[:, None, None] * one, p, p_out)
assert np.allclose(gordon, [2, -2, 0], atol=1e-10)
k = np.array([0.37, -0.81, 0.53, 1.19])
gauge = (slash(k) @ (slash(p_out - k) + one) @ gamma
         @ (slash(p - k) + one) @ slash(k))
denominators = (dot(k, k) - 2 * dot(p_out, k)) * (dot(k, k) - 2 * dot(p, k))
assert np.allclose(on_shell(gauge, p, p_out),
                   denominators * on_shell(gamma, p, p_out), atol=1e-9)

# Numerator coefficient, including its independence of the loop radius.
for x, y in ((0.2, 0.5), (0.35, 0.1)):
    for radius in (0.0, 0.7, 5.0):
        c = decompose(averaged_numerator(x * p_out + y * p, radius, p, p_out),
                      p, p_out)
        assert abs(c[1] + 4 * (x + y) * (1 - x - y)) < 1e-9

# Feynman parameter formula and radial loop integral.
A, B, C = 1.3, 2.1, 0.8
combined = integrate.dblquad(
    lambda y, x: 2 / (x * A + y * B + (1 - x - y) * C)**3,
    0, 1, 0, lambda x: 1 - x)[0]
assert abs(combined - 1 / (A * B * C)) < 1e-8
radial = integrate.quad(lambda r: r**3 / (r**2 + 0.6)**3, 0, np.inf)[0]
assert abs(radial - 1 / (4 * 0.6)) < 1e-8

# Full loop against the closed form.
loop_results = []
for theta in (0.5, rapidity(1.0), 2.0, 3.0):
    value = loop_ratio(theta)
    assert abs(value - theta / np.sinh(theta)) < 2e-8
    loop_results.append((theta, value))

# Limits against quadrature of the parameter integral.
mp.mp.dps = 30
for tau in (0.001, 0.01, 0.1, 1.0):
    value = parameter_integral(tau)
    t = mp.mpf(tau)
    assert 1 - t / 6 < value < 1 - t / 6 + t**2 / 30
    assert abs(value - closed_ratio(tau)) < 1e-12
t = mp.mpf('0.0001')
second = (parameter_integral(t) - 1 + t / 6) / t**2
assert abs(second - mp.mpf(1) / 30) < 1e-6
for tau in (1e3, 1e4, 1e6):
    value = parameter_integral(tau)
    t = mp.mpf(tau)
    log = mp.log(t)
    scaled_rest = (value * t / 2 - log) * t
    # The next term is of relative order 1/tau.
    assert abs(scaled_rest / (2 * (1 - log)) - 1) < 10 / t
    assert abs(value / closed_ratio(tau) - 1) < 1e-11

alpha = constants.fine_structure
mass = constants.physical_constants[
    'electron mass energy equivalent in MeV'][0]
f2_zero = alpha / (2 * np.pi)
theta_one = rapidity(1.0)
print(f"fine-structure constant alpha = {alpha:.9f} (dimensionless)")
print(f"electron mass = {mass:.6f} MeV")
print(f"F2(0) = alpha/(2 pi) = {f2_zero:.8f} (dimensionless)")
print("Worked point: Q^2/m^2 = 1 (dimensionless)")
print(f"  Q = {mass:.6f} MeV")
print(f"  theta = {theta_one:.6f} (dimensionless)")
print(f"  sinh(theta) = {np.sinh(theta_one):.6f} (dimensionless)")
print(f"  F2/F2(0) = {closed_ratio(1.0):.6f} (dimensionless)")
print(f"  F2 = {f2_zero * closed_ratio(1.0):.8f} (dimensionless)")
print("Explicit matrix loop against closed form (dimensionless):")
for theta, value in loop_results:
    print(f"  theta={theta:.6f} loop={value:.8f} "
          f"closed={theta / np.sinh(theta):.8f}")
print("Small-momentum formula 1-tau/6+tau^2/30 (dimensionless):")
for tau in (0.01, 0.1, 1.0):
    small = 1 - tau / 6 + tau**2 / 30
    print(f"  tau={tau:g} F2/F2(0)={closed_ratio(tau):.8f} "
          f"formula={small:.8f}")
print("Large-momentum leading formula 2 ln(tau)/tau (dimensionless):")
for tau in (10.0, 100.0, 1e4):
    exact = closed_ratio(tau)
    leading = 2 * np.log(tau) / tau
    print(f"  tau={tau:g} F2/F2(0)={exact:.6e} formula={leading:.6e}")
    print(f"    relative excess of formula = {100*(leading/exact-1):.4f} %")
    corrected = leading + 4 * (1 - np.log(tau)) / tau**2
    print(f"    with first correction = {corrected:.6e}")
print("no test failed")
```

It prints:

```
fine-structure constant alpha = 0.007297353 (dimensionless)
electron mass = 0.510999 MeV
F2(0) = alpha/(2 pi) = 0.00116141 (dimensionless)
Worked point: Q^2/m^2 = 1 (dimensionless)
  Q = 0.510999 MeV
  theta = 0.962424 (dimensionless)
  sinh(theta) = 1.118034 (dimensionless)
  F2/F2(0) = 0.860818 (dimensionless)
  F2 = 0.00099976 (dimensionless)
Explicit matrix loop against closed form (dimensionless):
  theta=0.500000 loop=0.95951738 closed=0.95951738
  theta=0.962424 loop=0.86081788 closed=0.86081788
  theta=2.000000 loop=0.55144113 closed=0.55144113
  theta=3.000000 loop=0.29946471 closed=0.29946471
Small-momentum formula 1-tau/6+tau^2/30 (dimensionless):
  tau=0.01 F2/F2(0)=0.99833666 formula=0.99833667
  tau=0.1 F2/F2(0)=0.98365968 formula=0.98366667
  tau=1 F2/F2(0)=0.86081788 formula=0.86666667
Large-momentum leading formula 2 ln(tau)/tau (dimensionless):
  tau=10 F2/F2(0)=4.188396e-01 formula=4.605170e-01
    relative excess of formula = 9.9507 %
    with first correction = 4.084136e-01
  tau=100 F2/F2(0)=9.070129e-02 formula=9.210340e-02
    relative excess of formula = 1.5459 %
    with first correction = 9.066134e-02
  tau=10000 F2/F2(0)=1.841740e-03 formula=1.842068e-03
    relative excess of formula = 0.0178 %
    with first correction = 1.841740e-03
no test failed
```
